**Numerical test of the AB spectrum and its roof effect**

Two spins 1/2 with frequencies $\nu_A>\nu_B$ and scalar coupling $J$ give lines at $\bar\nu\pm\frac12(C+J)$ with intensity $1-\sin2\theta$ and at $\bar\nu\pm\frac12(C-J)$ with intensity $1+\sin2\theta$. Here $\bar\nu$ is the mean frequency, $\Delta\nu=\nu_A-\nu_B$, $C=\sqrt{\Delta\nu^2+J^2}$ and $\tan2\theta=J/\Delta\nu$. The program asserts that these formulas agree with numerical diagonalization for 200 random parameter sets with both signs of $J$, and that $\Delta\nu$ and $|J|$ can be recovered from the lines. It also asserts the proposed eigenstates, the link between intensity and triplet weight, the time signal after two different flip angles, and the limits of weak coupling and equal shifts. A further assertion bounds the effect of using the full Boltzmann state at 298 K for a $90^\circ$ pulse, the flip angle at which the leading correction to the high-temperature state gives no signal. The output follows a model pair with $\Delta\nu=16$ Hz and $J=12$ Hz, whose inner lines are four times as strong as the outer ones. For the same pair the intensity ratio falls from about 38 at 100 MHz to about 2.1 at 800 MHz.

## Program and output

```python
# Result under test: the AB spectrum of two coupled spins 1/2.
# H/h = nuA*IAz + nuB*IBz + J*IA.IB (all in Hz), delta = nuA - nuB > 0,
# C = sqrt(delta^2 + J^2), tan(2 theta) = J/delta, mean = (nuA + nuB)/2.
# Lines: mean +- (C+J)/2 with intensity 1 - sin(2 theta),
#        mean +- (C-J)/2 with intensity 1 + sin(2 theta).
# The formula is compared with numerical diagonalization and time evolution.
import numpy as np
from scipy.linalg import expm
from scipy.constants import h, k

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
A = [np.kron(s, one) for s in (sx, sy, sz)]
B = [np.kron(one, s) for s in (sx, sy, sz)]
FX, FY, FZ = [a + b for a, b in zip(A, B)]
FPLUS = FX + 1j * FY


def hamiltonian(nuA, nuB, J):
    return nuA * A[2] + nuB * B[2] + J * sum(a @ b for a, b in zip(A, B))


def numerical_lines(H, rho=FX):
    """Frequencies (descending) and amplitudes of 2*Tr[F+ rho(t)]."""
    E, V = np.linalg.eigh(H)
    detect = V.conj().T @ FPLUS @ V
    state = V.conj().T @ rho @ V
    found = [(E[r] - E[s], 2 * (detect[r, s] * state[s, r]).real)
             for r in range(4) for s in range(4) if abs(detect[r, s]) > 1e-6]
    found.sort(reverse=True)
    return np.array(found).T


def formula_lines(nuA, nuB, J):
    delta, mean = nuA - nuB, (nuA + nuB) / 2
    C = np.hypot(delta, J)
    s = np.sin(np.arctan(J / delta))
    found = [(mean + (C + J) / 2, 1 - s), (mean - (C + J) / 2, 1 - s),
             (mean + (C - J) / 2, 1 + s), (mean - (C - J) / 2, 1 + s)]
    found.sort(reverse=True)
    return np.array(found).T


# General parameters, both signs of J
rng = np.random.default_rng(3)
for _ in range(200):
    mean, delta = rng.uniform(400, 900), rng.uniform(1, 100)
    J = rng.choice([-1, 1]) * rng.uniform(0.5, 30)
    nuA, nuB = mean + delta / 2, mean - delta / 2
    f, a = numerical_lines(hamiltonian(nuA, nuB, J))
    ff, fa = formula_lines(nuA, nuB, J)
    assert len(f) == 4
    assert np.allclose(f, ff, atol=1e-8) and np.allclose(a, fa, atol=1e-8)
    assert a[1] > a[0] and a[2] > a[3]          # inner lines are stronger
    f2, a2 = numerical_lines(hamiltonian(nuA, nuB, -J))
    assert np.allclose(f, f2, atol=1e-8) and np.allclose(a, a2, atol=1e-8)
    f3, a3 = numerical_lines(hamiltonian(-nuA, -nuB, J))
    assert np.allclose(f, -f3[::-1], atol=1e-8)
    assert np.allclose(a, a3[::-1], atol=1e-8)
    # Reading the parameters and the shift back from the numerical lines
    assert np.isclose(np.sqrt((f[0] - f[3]) * (f[1] - f[2])), delta)
    assert np.isclose(f[0] - f[1], abs(J))
    assert np.isclose(a[1] / a[0], (f[0] - f[3]) / (f[1] - f[2]), rtol=1e-6)
    mid = (f[0] + f[1]) / 2 - mean
    centre = (f[0] * a[0] + f[1] * a[1]) / (a[0] + a[1]) - mean
    assert np.isclose(centre, delta**2 / (2 * np.hypot(delta, J)), atol=1e-7)
    assert np.isclose(np.sqrt(mid * centre), delta / 2, atol=1e-6)

# Worked example
field, ppmA, ppmB, J = 400.0, 2.02, 1.98, 12.0
nuA, nuB = field * ppmA, field * ppmB
delta, mean = nuA - nuB, (nuA + nuB) / 2
C, theta = np.hypot(delta, J), np.arctan(J / delta) / 2
H = hamiltonian(nuA, nuB, J)
f, a = numerical_lines(H)

# Proposed eigenstates and energies; basis order aa, ab, ba, bb
c, s = np.cos(theta), np.sin(theta)
states = np.array([[1, 0, 0, 0], [0, c, s, 0], [0, -s, c, 0], [0, 0, 0, 1]])
energies = [mean + J / 4, C / 2 - J / 4, -C / 2 - J / 4, -mean + J / 4]
for v, e in zip(states, energies):
    assert np.allclose(H @ v, e * v, atol=1e-9)

# Singlet is dark; intensity is twice the T0 weight of the middle state
T0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
S0 = np.array([0, 1, -1, 0]) / np.sqrt(2)
assert np.allclose(FPLUS @ S0, 0) and np.allclose(FPLUS.conj().T @ S0, 0)
E, V = np.linalg.eigh(H)                       # ascending: bb, 3, 2, aa
weight3, weight2 = [abs(T0 @ V[:, j])**2 for j in (1, 2)]
assert np.allclose([2 * weight3, 2 * weight2], [a[0], a[1]])

# Free induction decay after pulses of different flip angle
ff, fa = formula_lines(nuA, nuB, J)
for flip in (np.pi / 2, np.radians(20)):
    R = expm(-1j * flip * FY)
    rho0 = R @ FZ @ R.conj().T
    for t in (0.0, 0.0137, 0.081, 0.2903):
        U = expm(-2j * np.pi * H * t)
        signal = np.trace(FPLUS @ U @ rho0 @ U.conj().T)
        sum4 = np.sin(flip) / 2 * np.sum(fa * np.exp(2j * np.pi * ff * t))
        assert abs(signal - sum4) < 1e-8

# Full Boltzmann state at the true Larmor frequency, then a 90 degree pulse
T = 298.0
R = expm(-1j * np.pi / 2 * FY)
boltz = expm(-h * (H + field * 1e6 * FZ) / (k * T))
_, ab = numerical_lines(H, R @ boltz @ R.conj().T)
thermal_error = np.max(np.abs(4 * ab / ab.sum() - a))
assert thermal_error < 1e-6

# Weak coupling limit and equal-shift limit
dw, Jw = 400.0, 4.0
fw, aw = numerical_lines(hamiltonian(1000 + dw / 2, 1000 - dw / 2, Jw))
shift_w = (fw[0] + fw[1]) / 2 - (1000 + dw / 2)
assert abs(shift_w - Jw**2 / (4 * dw)) < 1e-6   # next order is about 2.5e-7
assert abs(aw[1] - (1 + Jw / dw)) < 1e-6        # next order is about 5e-7
fe, ae = numerical_lines(hamiltonian(mean, mean, J))
assert np.allclose(fe, mean) and np.isclose(ae.sum(), 4)

print(f"Spectrometer frequency: {field:.0f} MHz")
print(f"Shifts A, B: {ppmA:.2f}, {ppmB:.2f} ppm")
print(f"nuA, nuB, mean: {nuA:.2f}, {nuB:.2f}, {mean:.2f} Hz")
print(f"delta nu, J, C: {delta:.2f}, {J:.2f}, {C:.2f} Hz")
print(f"tan 2theta, sin 2theta: {J/delta:.4f}, {np.sin(2*theta):.4f}")
print(f"2theta, theta: {np.degrees(2*theta):.2f}, "
      f"{np.degrees(theta):.2f} degrees")
print(f"cos theta, sin theta: {c:.4f}, {s:.4f}")
for name, e in zip(("1 (aa)", "2", "3", "4 (bb)"), E[::-1]):
    print(f"Energy/h of state {name}: {e:.2f} Hz")
print(f"T0 weight of states 2, 3: {weight2:.4f}, {weight3:.4f}")
first = [nuA + J / 2, nuA - J / 2, nuB + J / 2, nuB - J / 2]
for n in range(4):
    print(f"Line f{n+1}: {f[n]:.2f} Hz = {f[n]/field:.4f} ppm, "
          f"intensity {a[n]:.4f}; first order {first[n]:.2f} Hz")
print(f"Sum of intensities: {a.sum():.4f}")
print(f"Outer, inner separation: {f[0]-f[3]:.2f}, {f[1]-f[2]:.2f} Hz")
print(f"Separation ratio outer/inner: {(f[0]-f[3])/(f[1]-f[2]):.4f}")
print(f"Intensity ratio inner/outer: {a[1]/a[0]:.4f}")
print(f"Recovered delta nu: {np.sqrt((f[0]-f[3])*(f[1]-f[2])):.2f} Hz")
print(f"Recovered |J|: {f[0]-f[1]:.2f} Hz")
mid = (f[0] + f[1]) / 2
centre = (f[0] * a[0] + f[1] * a[1]) / (a[0] + a[1])
print(f"High-frequency doublet midpoint: {mid:.2f} Hz")
print(f"High-frequency doublet weighted centre: {centre:.2f} Hz")
print("Same pair at other fields (lines relative to the mean):")
for mhz in (100.0, 200.0, 400.0, 800.0):
    x, y = mhz * ppmA, mhz * ppmB
    g, b = numerical_lines(hamiltonian(x, y, J))
    m = (x + y) / 2
    print(f"{mhz:.0f} MHz: delta nu {x-y:.2f} Hz, outer +-{g[0]-m:.3f} Hz, "
          f"inner +-{g[1]-m:.3f} Hz,")
    print(f"   intensities outer {b[0]:.4f}, inner {b[1]:.4f}, "
          f"ratio {b[1]/b[0]:.3f}")
print(f"Weak case: delta nu {dw:.0f} Hz, J {Jw:.0f} Hz")
print(f"   midpoint moves outward by {shift_w:.5f} Hz; "
      f"J^2/(4 delta nu) = {Jw**2/(4*dw):.5f} Hz")
print(f"   intensities outer {aw[0]:.5f}, inner {aw[1]:.5f}")
print(f"Temperature of Boltzmann test: {T:.0f} K")
print(f"Largest intensity change from Boltzmann state: {thermal_error:.1e}")
print("OK")
```

Printed output:

```
Spectrometer frequency: 400 MHz
Shifts A, B: 2.02, 1.98 ppm
nuA, nuB, mean: 808.00, 792.00, 800.00 Hz
delta nu, J, C: 16.00, 12.00, 20.00 Hz
tan 2theta, sin 2theta: 0.7500, 0.6000
2theta, theta: 36.87, 18.43 degrees
cos theta, sin theta: 0.9487, 0.3162
Energy/h of state 1 (aa): 803.00 Hz
Energy/h of state 2: 7.00 Hz
Energy/h of state 3: -13.00 Hz
Energy/h of state 4 (bb): -797.00 Hz
T0 weight of states 2, 3: 0.8000, 0.2000
Line f1: 816.00 Hz = 2.0400 ppm, intensity 0.4000; first order 814.00 Hz
Line f2: 804.00 Hz = 2.0100 ppm, intensity 1.6000; first order 802.00 Hz
Line f3: 796.00 Hz = 1.9900 ppm, intensity 1.6000; first order 798.00 Hz
Line f4: 784.00 Hz = 1.9600 ppm, intensity 0.4000; first order 786.00 Hz
Sum of intensities: 4.0000
Outer, inner separation: 32.00, 8.00 Hz
Separation ratio outer/inner: 4.0000
Intensity ratio inner/outer: 4.0000
Recovered delta nu: 16.00 Hz
Recovered |J|: 12.00 Hz
High-frequency doublet midpoint: 810.00 Hz
High-frequency doublet weighted centre: 806.40 Hz
Same pair at other fields (lines relative to the mean):
100 MHz: delta nu 4.00 Hz, outer +-12.325 Hz, inner +-0.325 Hz,
   intensities outer 0.0513, inner 1.9487, ratio 37.974
200 MHz: delta nu 8.00 Hz, outer +-13.211 Hz, inner +-1.211 Hz,
   intensities outer 0.1679, inner 1.8321, ratio 10.908
400 MHz: delta nu 16.00 Hz, outer +-16.000 Hz, inner +-4.000 Hz,
   intensities outer 0.4000, inner 1.6000, ratio 4.000
800 MHz: delta nu 32.00 Hz, outer +-23.088 Hz, inner +-11.088 Hz,
   intensities outer 0.6489, inner 1.3511, ratio 2.082
Weak case: delta nu 400 Hz, J 4 Hz
   midpoint moves outward by 0.01000 Hz; J^2/(4 delta nu) = 0.01000 Hz
   intensities outer 0.99000, inner 1.01000
Temperature of Boltzmann test: 298 K
Largest intensity change from Boltzmann state: 1.6e-08
OK
```
